# Mass balance of zinc oxide conversion by trimethylaluminium: a numerical check

```python
"""
Result under test: when trimethylaluminium (TMA) converts ZnO to Al2O3 and
volatile dimethylzinc (DMZ), the solid loses
    M(ZnO) - M(Al2O3)/3 = M(Zn) - (2/3) M(Al) = 47.4 g per mole of Zn removed.
M is a molar mass in g/mol; a loss is positive.
With surface species the loss of a solid is
    z*ideal - c*M(TMA)/3 - h*(M(Al)/3 - M(H)) - t*M(DMZ),
z: zinc atoms converted, c: methyls kept on aluminium,
h: surface protons lost as methane, t: DMZ molecules trapped in the solid.
"""
import random
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from pyscf.data import elements

# Standard atomic weights in g/mol, inputs of the balance.
weight = {"H": 1.008, "C": 12.011, "O": 15.999, "Al": 26.982, "Zn": 65.38}
atomic_number = {"H": 1, "C": 6, "O": 8, "Al": 13, "Zn": 30}
for symbol, value in weight.items():
    assert abs(value - elements.MASSES[atomic_number[symbol]]) < 0.01

ZNO = {"Zn": 1, "O": 1}
TMA = {"Al": 1, "C": 3, "H": 9}
ALUMINA = {"Al": 2, "O": 3}
DMZ = {"Zn": 1, "C": 2, "H": 6}
SPINEL = {"Zn": 1, "Al": 2, "O": 4}
METHANE = {"C": 1, "H": 4}


def mass(composition):
    return sum(weight[s] * n for s, n in composition.items())


def balance(reactants, products):
    """Coefficients from element conservation, first reactant set to one."""
    columns = [(r, 1) for r in reactants] + [(p, -1) for p in products]
    matrix = sp.Matrix([[sign * comp.get(s, 0) for comp, sign in columns]
                        for s in weight])
    kernel = matrix.nullspace()
    assert len(kernel) == 1, "balance is not unique"
    vector = kernel[0] / kernel[0][0]
    assert all(x > 0 for x in vector)
    return list(vector)


# Ideal conversion: element balance, then solid and gas ledgers.
coeff = balance([ZNO, TMA], [ALUMINA, DMZ])
whole = [int(3 * x) for x in coeff]
assert all(3 * x == n for x, n in zip(coeff, whole))
zno_c, tma_c, alumina_c, dmz_c = [float(x) for x in coeff]
solid_ledger = (zno_c * mass(ZNO) - alumina_c * mass(ALUMINA)) / dmz_c
gas_ledger = (dmz_c * mass(DMZ) - tma_c * mass(TMA)) / dmz_c
ideal = weight["Zn"] - 2 * weight["Al"] / 3
assert abs(solid_ledger - ideal) < 1e-9
assert abs(gas_ledger - ideal) < 1e-9
assert round(ideal, 1) == 47.4
zn_uncertainty = 0.02
for shift in (-zn_uncertainty, zn_uncertainty):
    assert round(ideal + shift, 1) == 47.4
one_for_one = weight["Zn"] - weight["Al"]
assert abs(one_for_one - solid_ledger) > 5

# Spinel as the solid product: same loss per zinc removed.
spinel_coeff = [float(x) for x in balance([ZNO, TMA], [SPINEL, DMZ])]
spinel_loss = (spinel_coeff[0] * mass(ZNO)
               - spinel_coeff[2] * mass(SPINEL)) / spinel_coeff[3]
assert abs(spinel_loss - ideal) < 1e-9

# Atom-by-atom ledger of a random sequence of surface events.
rng = random.Random(7)
protons_start = 300
solid = {"Zn": 6000, "O": 6000 + protons_start // 2,
         "H": protons_start, "Al": 0, "C": 0}
mass_start = mass(solid)
protons, methyls, converted, trapped, methane_count = protons_start, 0, 0, 0, 0


def change(composition, sign):
    for s, n in composition.items():
        solid[s] += sign * n


for event in range(5000):
    if methyls < 2 or rng.random() < 0.4:
        change(TMA, +1)
        methyls += 3
    elif protons > 0 and rng.random() < 0.05:
        change(METHANE, -1)
        methyls -= 1
        protons -= 1
        methane_count += 1
    else:
        methyls -= 2
        converted += 1
        if rng.random() < 0.02:
            trapped += 1
        else:
            change(DMZ, -1)
change(TMA, +1)
methyls += 3
assert min(methyls, converted, trapped, methane_count) > 0
assert min(solid.values()) >= 0
methyl_cost = mass(TMA) / 3
proton_cost = weight["Al"] / 3 - weight["H"]
event_loss = mass_start - mass(solid)
formula_loss = (converted * ideal - methyls * methyl_cost
                - methane_count * proton_cost - trapped * mass(DMZ))
assert abs(event_loss - formula_loss) < 1e-8 * mass_start

# Worked film: rough typical values for a ZnO film on a microbalance.
depth_nm = 0.5
rho_zno, rho_alumina = 5.6, 3.0           # g/cm3
methyl_density, hydroxyl_density = 5.0, 3.0   # per nm2
temperature, pressure_torr, exposure = 530.0, 0.04, 1.0
roughness = 1.10
trapped_fraction = 0.01

zno_areal = rho_zno * depth_nm * 1e-7 * 1e9      # ng/cm2
zinc_nmol = zno_areal / mass(ZNO)                # nmol/cm2
film_loss = zinc_nmol * ideal                    # ng/cm2
alumina_areal = zinc_nmol * mass(ALUMINA) / 3
alumina_nm = alumina_areal * 1e-9 / rho_alumina * 1e7
assert abs(zno_areal - film_loss - alumina_areal) < 1e-8

# Independent zinc count from the wurtzite cell (rough lattice lengths).
cell_a, cell_c = 0.325, 0.521                   # nm
cell_volume = np.sqrt(3) / 2 * cell_a**2 * cell_c
zinc_lattice = 2 / cell_volume * depth_nm * 1e14 / const.N_A * 1e9
# A rough film density need not equal that of the perfect crystal.
assert abs(zinc_lattice / zinc_nmol - 1) < 0.05

# Size of neglected surface species, trapped product and roughness.
per_nm2_to_nmol = 1e14 / const.N_A * 1e9
methyl_effect = methyl_density * per_nm2_to_nmol * methyl_cost
hydroxyl_effect = hydroxyl_density * per_nm2_to_nmol * proton_cost
apparent_film_loss = film_loss - methyl_effect - hydroxyl_effect
apparent_molar = apparent_film_loss / zinc_nmol
trapped_effect = trapped_fraction * zinc_nmol * mass(DMZ)
rough_effect = (roughness - 1) * film_loss

# Gas supply: kinetic-theory arrival rate and its quadrature test.
pressure = pressure_torr * const.torr
molecule_mass = mass(TMA) * 1e-3 / const.N_A
thermal = const.k * temperature
flux = pressure / np.sqrt(2 * np.pi * molecule_mass * thermal)
speed_scale = np.sqrt(thermal / molecule_mass)
mean_inward = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
                   0, 12)[0] * speed_scale
assert abs(pressure / thermal * mean_inward / flux - 1) < 1e-8
arriving = flux * 1e-4 * exposure
needed = 2 / 3 * zinc_nmol * 1e-9 * const.N_A
assert arriving > 100 * needed


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


print("Whole coefficients ZnO, TMA, Al2O3, DMZ:", *whole)
for symbol in weight:
    show("Atomic weight " + symbol, weight[symbol], "g/mol", 3)
for name, composition in (("ZnO", ZNO), ("Al2O3", ALUMINA),
                          ("TMA", TMA), ("DMZ", DMZ)):
    show("Molar mass " + name, mass(composition), "g/mol", 3)
show("Alumina left per mole Zn", mass(ALUMINA) / 3, "g/mol", 3)
show("Loss, solid ledger", solid_ledger, "g/mol Zn", 3)
show("Loss, gas ledger", gas_ledger, "g/mol Zn", 3)
show("Loss with spinel product", spinel_loss, "g/mol Zn", 3)
show("Assumed Zn weight uncertainty", zn_uncertainty, "g/mol")
show("Wrong one-for-one replacement", one_for_one, "g/mol Zn")
print(f"Ideal loss per Zn atom: {ideal / const.N_A:.3e} g")
show("Share of ZnO mass lost", 100 * ideal / mass(ZNO), "%", 1)
show("Cost per kept methyl", methyl_cost, "g/mol")
show("Cost per proton lost as methane", proton_cost, "g/mol")
show("Converted ZnO depth", depth_nm, "nm")
show("ZnO film density, rough", rho_zno, "g/cm3", 1)
show("Alumina density, rough", rho_alumina, "g/cm3", 1)
show("ZnO mass converted", zno_areal, "ng/cm2", 1)
show("Zinc removed", zinc_nmol, "nmol/cm2", 3)
show("Zinc count from crystal cell", zinc_lattice, "nmol/cm2", 3)
show("Ideal film mass loss", film_loss, "ng/cm2", 1)
show("Alumina mass formed", alumina_areal, "ng/cm2", 1)
show("Alumina thickness", alumina_nm, "nm")
show("Kept methyls, rough", methyl_density, "per nm2", 1)
show("Initial hydroxyls reacted, rough", hydroxyl_density, "per nm2", 1)
show("Kept-methyl correction", methyl_effect, "ng/cm2", 1)
show("Hydroxyl correction", hydroxyl_effect, "ng/cm2", 1)
show("Film loss with both corrections", apparent_film_loss, "ng/cm2", 1)
show("Apparent molar loss", apparent_molar, "g/mol Zn", 1)
show("Trapped DMZ assumed", 100 * trapped_fraction, "%", 1)
show("Trapped-DMZ correction", trapped_effect, "ng/cm2", 1)
show("Extra area from roughness", 100 * (roughness - 1), "%", 1)
show("Extra loss from roughness", rough_effect, "ng/cm2", 1)
show("Temperature, rough", temperature, "K", 0)
show("TMA pressure, rough", pressure_torr, "Torr")
show("Exposure time", exposure, "s", 1)
print(f"TMA molecules arriving: {arriving:.2e} per cm2")
print(f"TMA molecules needed: {needed:.2e} per cm2")
show("Arriving over needed", arriving / needed, "(ratio)", 0)
print("finished without a failed check")
```

Running it gives:

```
Whole coefficients ZnO, TMA, Al2O3, DMZ: 3 2 1 3
Atomic weight H: 1.008 g/mol
Atomic weight C: 12.011 g/mol
Atomic weight O: 15.999 g/mol
Atomic weight Al: 26.982 g/mol
Atomic weight Zn: 65.380 g/mol
Molar mass ZnO: 81.379 g/mol
Molar mass Al2O3: 101.961 g/mol
Molar mass TMA: 72.087 g/mol
Molar mass DMZ: 95.450 g/mol
Alumina left per mole Zn: 33.987 g/mol
Loss, solid ledger: 47.392 g/mol Zn
Loss, gas ledger: 47.392 g/mol Zn
Loss with spinel product: 47.392 g/mol Zn
Assumed Zn weight uncertainty: 0.02 g/mol
Wrong one-for-one replacement: 38.40 g/mol Zn
Ideal loss per Zn atom: 7.870e-23 g
Share of ZnO mass lost: 58.2 %
Cost per kept methyl: 24.03 g/mol
Cost per proton lost as methane: 7.99 g/mol
Converted ZnO depth: 0.50 nm
ZnO film density, rough: 5.6 g/cm3
Alumina density, rough: 3.0 g/cm3
ZnO mass converted: 280.0 ng/cm2
Zinc removed: 3.441 nmol/cm2
Zinc count from crystal cell: 3.484 nmol/cm2
Ideal film mass loss: 163.1 ng/cm2
Alumina mass formed: 116.9 ng/cm2
Alumina thickness: 0.39 nm
Kept methyls, rough: 5.0 per nm2
Initial hydroxyls reacted, rough: 3.0 per nm2
Kept-methyl correction: 20.0 ng/cm2
Hydroxyl correction: 4.0 ng/cm2
Film loss with both corrections: 139.1 ng/cm2
Apparent molar loss: 40.4 g/mol Zn
Trapped DMZ assumed: 1.0 %
Trapped-DMZ correction: 3.3 ng/cm2
Extra area from roughness: 10.0 %
Extra loss from roughness: 16.3 ng/cm2
Temperature, rough: 530 K
TMA pressure, rough: 0.04 Torr
Exposure time: 1.0 s
TMA molecules arriving: 7.19e+18 per cm2
TMA molecules needed: 1.38e+15 per cm2
Arriving over needed: 5204 (ratio)
finished without a failed check
```
